# Orbital, dipolar and contact hyperfine operators from a point nuclear moment: a numerical check

```python
"""Hyperfine operators of a point nuclear moment mu in the Pauli Hamiltonian.

Result under test, to first order in mu (atomic units, g = 2):
  H = alpha^2 mu.{ L/r^3 + [3 r (S.r) - r^2 S]/r^5 + (8 pi/3) S delta(r) }
The independent side is the linear part of |sigma.(p+A)psi|^2 / 2, namely
  Re < sigma.p psi | sigma.A psi >,  A = alpha^2 mu x r / r^3,
an absolutely convergent integral in which no delta function appears.
Lengths are in angstrom; spatial integrals (angstrom^-3) are multiplied by
K = alpha^2 * (nuclear magneton) in eV angstrom^3.
S = sigma/2, L = r x p, PV = integral with a small sphere excluded.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

pc = const.physical_constants
bohr = pc["Bohr radius"][0] * 1e10
hartree = pc["Hartree energy in eV"][0]
alpha = const.alpha
magneton_au = const.m_e / (2 * const.m_p)
K = alpha**2 * magneton_au * hartree * bohr**3

# The same coupling from SI magnetostatics
K_si = (const.mu_0 / (4 * np.pi) * 2 * pc["Bohr magneton"][0]
        * pc["nuclear magneton"][0] / const.e * 1e30)
assert abs(K / K_si - 1) < 1e-7

# Field away from the nucleus, by symbolic differentiation
X = sp.symbols("x y z", real=True)
M = sp.symbols("m1 m2 m3", real=True)
radius = sp.sqrt(sum(q**2 for q in X))
rvec, mvec = sp.Matrix(X), sp.Matrix(M)


def curl(v):
    return sp.Matrix([sp.diff(v[(i + 2) % 3], X[(i + 1) % 3])
                      - sp.diff(v[(i + 1) % 3], X[(i + 2) % 3])
                      for i in range(3)])


A_sym = mvec.cross(rvec) / radius**3
dipole_field = (3 * rvec * mvec.dot(rvec) - radius**2 * mvec) / radius**5
assert all(sp.simplify(q) == 0 for q in curl(A_sym) - dipole_field)
assert sp.simplify(sum(sp.diff(A_sym[i], X[i]) for i in range(3))) == 0
# Inside a sphere of radius R with a surface current proportional to mu x r:
# A = mu x r / R^3 has curl 2 mu / R^3
assert sp.simplify(curl(mvec.cross(rvec)) - 2 * mvec) == sp.zeros(3, 1)

# Product quadrature, exact for polynomials times exp(-2 r / a)
a = 0.5
t, wt = np.polynomial.laguerre.laggauss(24)
c, wc = np.polynomial.legendre.leggauss(12)
phi = np.arange(16) * 2 * np.pi / 16
T, C, P = np.meshgrid(t, c, phi, indexing="ij")
r = (a * T / 2).ravel()
s_theta = np.sqrt(1 - C**2)
unit = np.stack([(s_theta * np.cos(P)).ravel(),
                 (s_theta * np.sin(P)).ravel(), C.ravel()], axis=1)
pts = r[:, None] * unit
w_r = wt * np.exp(t) * a / 2
weight = (w_r[:, None, None] * wc[None, :, None]
          * np.full(16, 2 * np.pi / 16)[None, None, :]).ravel() * r**2


def sample(expr):
    """Value and gradient on the grid, and value at the origin."""
    expr = sp.sympify(expr)
    out = []
    for f in [expr] + [sp.diff(expr, q) for q in X]:
        val = sp.lambdify(X, f, "numpy")(*pts.T)
        out.append(np.broadcast_to(np.asarray(val, complex), r.shape))
    origin = complex(expr.subs({q: 0 for q in X}))
    return out[0], np.array(out[1:]), origin


# Second derivatives of 1/r acting on a density with a cusp
x, y, z = X
rho_expr = ((1 + 0.3 * x / a + 0.5 * z**2 / a**2 + 0.4 * x * z / a**2)
            * sp.exp(-2 * radius / a))
rho, grad_rho, rho0 = sample(rho_expr)
direct = np.einsum("n,in,nj->ij", weight / r**2, grad_rho, unit).real
kernel = 3 * np.einsum("ni,nj->nij", unit, unit) - np.eye(3)
pv = np.einsum("n,nij->ij", weight * rho / r**3, kernel).real
delta_part = -4 * np.pi / 3 * rho0.real * np.eye(3)
assert np.allclose(direct, pv + delta_part, atol=1e-8)

# Excluding a spheroid (axis ratio k) instead of a sphere
k = 2.0
N_z = quad(lambda u: 0.5 * k * np.sin(u) * np.cos(u)**2
           / (np.sin(u)**2 + k**2 * np.cos(u)**2)**1.5, 0, np.pi)[0]
shift = quad(lambda u: 2 * np.pi * (3 * u**2 - 1)
             * 0.5 * np.log(1 - u**2 + u**2 / k**2), -1, 1)[0]
assert abs(shift - 4 * np.pi * (N_z - 1 / 3)) < 1e-8
assert abs(shift) > 0.1

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def hyperfine(up, down, mu):
    """Norm, delta-free integral, and (orbital, dipolar, contact) parts."""
    parts = [sample(up), sample(down)]
    psi = np.array([q[0] for q in parts])
    grad = np.array([q[1] for q in parts])
    psi0 = np.array([q[2] for q in parts])
    norm = np.sum(weight * np.abs(psi)**2)
    A = np.cross(mu, pts) / r[:, None]**3
    sigma_p = -1j * np.einsum("kab,bkn->an", sigma, grad)
    sigma_A = np.einsum("kab,nk,bn->an", sigma, A, psi)
    form = np.sum(weight * sigma_p.conj() * sigma_A).real
    L_psi = -1j * np.cross(pts[None], grad.transpose(0, 2, 1))
    orb = np.sum(weight / r**3 * psi.conj() * (L_psi @ mu))
    assert abs(orb.imag) < 1e-8 * norm / a**3
    spin = 0.5 * np.einsum("an,kab,bn->nk", psi.conj(), sigma, psi).real
    dip = np.sum(weight / r**3 * (3 * (unit @ mu)
                 * np.sum(unit * spin, axis=1) - spin @ mu))
    spin0 = 0.5 * np.einsum("a,kab,b->k", psi0.conj(), sigma, psi0).real
    contact = 8 * np.pi / 3 * spin0 @ mu
    return norm, form / norm, np.array([orb.real, dip, contact]) / norm


# General spinor with s, p and d parts and a tilted unit moment
mu_tilt = np.array([2.0, -1.0, 2.0]) / 3
decay = sp.exp(-radius / a)
up_gen = (1 + (0.6 * x + 0.5 * sp.I * y + 0.2 * z) / a
          + 0.3 * z * (x + sp.I * y) / a**2 + 0.4 * z**2 / a**2) * decay
down_gen = (0.5 + 0.3 * sp.I + (0.4 * z - 0.7 * sp.I * x) / a
            + 0.2 * x * y / a**2) * decay
_, form_gen, terms_gen = hyperfine(up_gen, down_gen, mu_tilt)
assert abs(form_gen - terms_gen.sum()) < 1e-8 / a**3
assert np.min(np.abs(terms_gen)) > 1e-3

# Worked example: sqrt(w) s + sqrt(1-w) p(+1), spin up, moment along z
w = 0.25
s_orb = decay / np.sqrt(np.pi * a**3)
p_orb = (x + sp.I * y) * decay / np.sqrt(2 * np.pi * a**5)
mu_z = np.array([0.0, 0.0, 1.0])
norm_ex, form_ex, terms_ex = hyperfine(
    np.sqrt(w) * s_orb + np.sqrt(1 - w) * p_orb, 0, mu_z)
s0_sq = abs(sample(s_orb)[2])**2
p_val = sample(p_orb)[0]
inv_r3 = np.sum(weight * np.abs(p_val)**2 / r**3)
assert abs(norm_ex - 1) < 1e-9
assert abs(inv_r3 - 1 / (3 * a**3)) < 1e-8
closed = np.array([(1 - w) * inv_r3, -(1 - w) * inv_r3 / 5,
                   4 * np.pi / 3 * w * s0_sq])
assert np.allclose(terms_ex, closed, atol=1e-8)
assert abs(form_ex - terms_ex.sum()) < 1e-8
energies = K * terms_ex
total = energies.sum()

# Moment from that surface current on a spherical shell: spin energy inside,
# relative to contact term
shells = [1e-2, 1e-3, 1e-5]
ratios = []
for R in shells:
    inside = quad(lambda u: 8 * np.pi * u**2 * np.exp(-2 * R * u / a), 0, 1)[0]
    ratios.append(inside / (8 * np.pi / 3))
    assert abs(ratios[-1] - (1 - 1.5 * R / a)) < 2 * (R / a)**2 + 1e-12

# A^2/2 with cutoff, relative to the contact energy, for the s orbital
length = alpha**2 * magneton_au * bohr
cutoffs = [1e-3, 1e-4, 1e-5]
quad_ratio = []
for eps in cutoffs:
    radial = quad(lambda q: np.exp(-q - 2 * np.exp(q) / a),
                  np.log(eps), np.log(20 * a), limit=200, epsabs=0)[0]
    quad_ratio.append(length * radial)
assert abs(quad_ratio[-1] * cutoffs[-1] / length - 1) < 1e-3
assert quad_ratio[0] < quad_ratio[1] < quad_ratio[2]

print("INPUTS")
print(f"decay length a = {a:.2f} angstrom")
print(f"s weight w = {w:.2f}")
print(f"fine-structure constant alpha = {alpha:.8f}")
print(f"nuclear magneton = {magneton_au:.6e} atomic units")
print(f"coupling K = {K:.6e} eV angstrom^3")
print(f"K from SI constants = {K_si:.6e} eV angstrom^3")
print("SECOND DERIVATIVES OF 1/r ON A CUSPED DENSITY (dimensionless)")
for i, j, name in [(0, 0, "xx"), (2, 2, "zz"), (0, 2, "xz")]:
    print(f"{name}: direct {direct[i, j]:.6f}, PV {pv[i, j]:.6f}, "
          f"delta {delta_part[i, j]:.6f}")
print(f"trace: direct {np.trace(direct):.6f}, -4 pi = {-4*np.pi:.6f}")
print("EXCLUDED SPHEROID (dimensionless)")
print(f"axis ratio = {k:.1f}, N_z = {N_z:.6f}")
print(f"change of volume integral = {shift:.6f}")
print("GENERAL SPINOR, TILTED UNIT MOMENT (angstrom^-3)")
for name, val in zip(["orbital", "dipolar", "contact"], terms_gen):
    print(f"{name} = {val:.6f}")
print(f"sum of three = {terms_gen.sum():.6f}")
print(f"delta-free integral = {form_gen:.6f}")
print("WORKED EXAMPLE")
print(f"|s(0)|^2 = {s0_sq:.6f} angstrom^-3")
print(f"<r^-3> of p = {inv_r3:.6f} angstrom^-3")
for name, val, en in zip(["orbital", "dipolar", "contact"],
                         terms_ex, energies):
    print(f"{name}: {val:.6f} angstrom^-3, energy {en:.4e} eV")
print(f"sum of three = {terms_ex.sum():.6f} angstrom^-3")
print(f"delta-free integral = {form_ex:.6f} angstrom^-3")
print(f"total energy = {total:.4e} eV")
print(f"total energy / h = {total * const.e / const.h / 1e6:.3f} MHz")
print("SHELL OF RADIUS R: INNER SPIN ENERGY / CONTACT ENERGY")
for R, q in zip(shells, ratios):
    print(f"R = {R:.0e} angstrom: ratio {q:.6f}")
print("A^2 TERM WITH CUTOFF / CONTACT ENERGY, s ORBITAL")
print(f"length alpha^2 mu = {length:.4e} angstrom")
for eps, q in zip(cutoffs, quad_ratio):
    print(f"cutoff {eps:.0e} angstrom: ratio {q:.4e}")
print("checks complete")
```

It prints:

```
INPUTS
decay length a = 0.50 angstrom
s weight w = 0.25
fine-structure constant alpha = 0.00729735
nuclear magneton = 2.723085e-04 atomic units
coupling K = 5.847173e-08 eV angstrom^3
K from SI constants = 5.847173e-08 eV angstrom^3
SECOND DERIVATIVES OF 1/r ON A CUSPED DENSITY (dimensionless)
xx: direct -4.398230, PV -0.209440, delta -4.188790
zz: direct -3.769911, PV 0.418879, delta -4.188790
xz: direct 0.251327, PV 0.251327, delta -0.000000
trace: direct -12.566371, -4 pi = -12.566371
EXCLUDED SPHEROID (dimensionless)
axis ratio = 2.0, N_z = 0.173564
change of volume integral = -2.007721
GENERAL SPINOR, TILTED UNIT MOMENT (angstrom^-3)
orbital = 0.233606
dipolar = 0.210471
contact = 2.153922
sum of three = 2.597999
delta-free integral = 2.597999
WORKED EXAMPLE
|s(0)|^2 = 2.546479 angstrom^-3
<r^-3> of p = 2.666667 angstrom^-3
orbital: 2.000000 angstrom^-3, energy 1.1694e-07 eV
dipolar: -0.400000 angstrom^-3, energy -2.3389e-08 eV
contact: 2.666667 angstrom^-3, energy 1.5592e-07 eV
sum of three = 4.266667 angstrom^-3
delta-free integral = 4.266667 angstrom^-3
total energy = 2.4948e-07 eV
total energy / h = 60.324 MHz
SHELL OF RADIUS R: INNER SPIN ENERGY / CONTACT ENERGY
R = 1e-02 angstrom: ratio 0.970475
R = 1e-03 angstrom: ratio 0.997005
R = 1e-05 angstrom: ratio 0.999970
A^2 TERM WITH CUTOFF / CONTACT ENERGY, s ORBITAL
length alpha^2 mu = 7.6735e-09 angstrom
cutoff 1e-03 angstrom: ratio 7.4910e-06
cutoff 1e-04 angstrom: ratio 7.6482e-05
cutoff 1e-05 angstrom: ratio 7.6703e-04
checks complete
```
